# Hop length of a drifting copper ion from two velocities: test program

```python
"""Hop length of a drifting ion from the field dependence of its velocity.

Result under test: for hops of length a along the field E, with a fixed saddle
midway, v = 2 a nu exp(-Ea/kT) sinh(x), x = q E a / (2 kT).  Hence
r = v(2E)/v(E) = 2 cosh(x) and a = (2 kT / q E) arccosh(r/2).
Symbols: nu attempt frequency, Ea zero-field barrier, q ion charge,
kT thermal energy.  Working units: eV, nm, V/nm (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

# Givens of the exercise
temperature = 400.0          # K
field_mv_cm = 1.0            # MV/cm, lower field
ratio = 3.0                  # v(2E)/v(E)
# Rough typical values for Cu+ in a SiCOH film
barrier = 1.0                # eV
attempt = 1.0e12             # Hz
permittivity = 2.7           # relative
thickness = 100.0            # nm
breakdown = 5.0              # MV/cm
use_temperature = 378.0      # K
sheet_density = 1.0e11       # ions per cm2
copper_mass_u = 63.546       # atomic mass units

k_ev = const.k / const.e
kT = k_ev * temperature
field = 0.1 * field_mv_cm    # V/nm


def hop_velocity(hop, e_field, temp=temperature):
    """Velocity in nm/s from the difference of the two hopping rates."""
    thermal = k_ev * temp
    forward = attempt * np.exp(-(barrier - e_field * hop / 2) / thermal)
    backward = attempt * np.exp(-(barrier + e_field * hop / 2) / thermal)
    return hop * (forward - backward)


def infer_numerically(target):
    """Hop length that gives the target ratio, by root search on the rates."""
    return brentq(lambda a: hop_velocity(a, 2 * field)
                  / hop_velocity(a, field) - target, 0.05, 3.0, xtol=1e-13)


def smooth_velocity(hop, e_field, height):
    """Exact overdamped drift velocity / diffusivity in a tilted cosine."""
    n = 400
    start = np.arange(n)[:, None] * hop / n
    end = start + (np.arange(n)[None, :] + 0.5) * hop / n

    def potential(s):
        return -height / 2 * np.cos(2 * np.pi * s / hop) - e_field * s

    integral = np.exp((potential(end) - potential(start)) / kT).sum()
    integral *= (hop / n) ** 2
    return hop * (1 - np.exp(-e_field * hop / kT)) / integral


def smooth_ratio(hop, height):
    return (smooth_velocity(hop, 2 * field, height)
            / smooth_velocity(hop, field, height))


# Closed-form result
x = np.arccosh(ratio / 2)
length_scale = 2 * kT / field
hop = length_scale * x
v1 = 2 * hop * attempt * np.exp(-barrier / kT) * np.sinh(x)
v2 = 2 * hop * attempt * np.exp(-barrier / kT) * np.sinh(2 * x)

# Inversion against a root search on the raw rates; logarithmic form
assert abs(infer_numerically(ratio) / hop - 1) < 1e-9
assert abs(length_scale * np.log((3 + np.sqrt(5)) / 2) / hop - 1) < 1e-12
assert abs(hop - 0.66) < 0.005
assert abs(hop_velocity(hop, field) / v1 - 1) < 1e-9

# The ratio rises steadily from 2, so the root is unique
trial = np.linspace(0.01, 3.0, 300)
scan = hop_velocity(trial, 2 * field) / hop_velocity(trial, field)
assert np.all(np.diff(scan) > 0) and abs(scan[0] - 2) < 1e-3

# Sensitivity to the measured ratio, against finite differences
slope = length_scale / np.sqrt(ratio**2 - 4)
step = 1e-3
slope_fd = (infer_numerically(ratio + step)
            - infer_numerically(ratio - step)) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-5

# Master equation on a chain; time in units of the inverse zero-field rate
sites = np.arange(-60, 61)
up = np.exp(field * hop / (2 * kT))
down = np.exp(-field * hop / (2 * kT))
generator = (np.diag(np.full(120, up), -1) + np.diag(np.full(120, down), 1))
generator -= np.diag(generator.sum(axis=0))
duration = 5.0
population = expm(generator * duration)[:, 60]
mean_sites = population @ sites
variance_sites = population @ sites**2 - mean_sites**2
assert abs(mean_sites / (2 * np.sinh(x) * duration) - 1) < 1e-6
assert abs(variance_sites / mean_sites * np.tanh(x) - 1) < 1e-6

# Continuous motion in a cosine potential: sinh law with the Kramers rate.
# Tolerance covers anharmonic terms of order kT/Ea and the moving saddle.
kramers = np.pi * barrier / (hop**2 * kT) * np.exp(-barrier / kT)
v_smooth = smooth_velocity(hop, field, barrier)
assert abs(v_smooth / (2 * hop * kramers * np.sinh(x)) - 1) < 0.04


def saddle_factor(e_field):
    """Change of the rate prefactor and mean barrier as the saddle moves."""
    f = e_field * hop / (np.pi * barrier)
    root = np.sqrt(1 - f**2)
    return root * np.exp(-barrier * (root + f * np.arcsin(f) - 1) / kT)


ratio_smooth = smooth_ratio(hop, barrier)
ratio_saddle = ratio * saddle_factor(2 * field) / saddle_factor(field)
assert abs(ratio_smooth / ratio_saddle - 1) < 1e-3
# The deviation from the sinh law falls about as 1/Ea
deviation = np.log(ratio / ratio_smooth)
deviation_high = np.log(ratio / smooth_ratio(hop, 2 * barrier))
assert 1.8 < deviation / deviation_high < 2.3
hop_smooth = brentq(lambda a: smooth_ratio(a, barrier) - ratio, 0.4, 1.2)

# Neglected effects and altered assumptions.  The Lorentz factor is no such
# effect: the work between equivalent wells is q E a with the macroscopic E,
# so the factor does not enter x and hop_lorentz is not a physical estimate.
hop_forward_only = length_scale * np.log(ratio)
lorentz = (permittivity + 2) / 3
hop_lorentz = hop / lorentz
hop_divalent = hop / 2


def axis_average(z):
    """Mean of u sinh(z u) over random hop axes, u = cosine to the field."""
    return (z * np.cosh(z) - np.sinh(z)) / z**2


x_random = brentq(lambda z: axis_average(2 * z) / axis_average(z) - ratio,
                  0.3, 4.0)
direct = [quad(lambda u, m=m: u * np.sinh(m * x_random * u), 0, 1)[0]
          for m in (1, 2)]
assert abs(direct[1] / direct[0] - ratio) < 1e-8
hop_random = length_scale * x_random

hop_warm = brentq(lambda a: hop_velocity(a, 2 * field, temperature + 1)
                  / hop_velocity(a, field) - ratio, 0.1, 2.0)
warm_gain = np.exp(barrier / k_ev * (1 / temperature - 1 / (temperature + 1)))
hop_ratio_high = infer_numerically(1.1 * ratio)
hop_ratio_low = infer_numerically(0.9 * ratio)

sheet_shift = (const.e * sheet_density * 1e4
               / (2 * permittivity * const.epsilon_0)) * 1e-9   # V/nm
hop_sheet = brentq(lambda a: hop_velocity(a, 2 * field - sheet_shift)
                   / hop_velocity(a, field - sheet_shift) - ratio, 0.1, 2.0)

spread = np.sqrt(hop / (np.tanh(x) * thickness))
well_frequency = np.sqrt(2 * np.pi**2 * barrier * const.e
                         / (copper_mass_u * const.atomic_mass
                            * (hop * 1e-9)**2)) / (2 * np.pi)
wigner = (const.h * well_frequency / (const.k * temperature))**2 / 24
ratio_use = (hop_velocity(hop, 2 * field, use_temperature)
             / hop_velocity(hop, field, use_temperature))
slowdown = v1 / hop_velocity(hop, field, use_temperature)

print(f"Temperature: {temperature:.0f} K")
print(f"Lower and upper field: {field_mv_cm:.0f}, {2*field_mv_cm:.0f} MV/cm")
print(f"Given velocity ratio: {ratio:.1f}")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Length scale 2kT/qE: {length_scale:.4f} nm")
print(f"x = arccosh(r/2): {x:.4f}")
print(f"sinh x, sinh 2x: {np.sinh(x):.4f}, {np.sinh(2*x):.4f}")
print(f"HOP LENGTH: {hop:.4f} nm = {10*hop:.3f} angstrom")
print(f"Barrier tilt qEa/2 at lower field: {field*hop/2:.4f} eV")
print(f"Barrier tilt qEa/2 at upper field: {field*hop:.4f} eV")
print(f"sinh(x)/x, excess over ohmic law: {np.sinh(x)/x:.3f}")
print(f"Forward/backward rate ratio, lower field: {np.exp(2*x):.2f}")
print(f"Slope da/dr: {slope:.4f} nm per unit ratio")
print(f"Relative sensitivity dln(a)/dln(r): {slope*ratio/hop:.3f}")
print(f"Hop length if back hops are dropped: {hop_forward_only:.3f} nm")
print(f"Rough barrier: {barrier:.1f} eV")
print(f"Rough attempt frequency: {attempt:.0e} Hz")
print(f"Rough film thickness: {thickness:.0f} nm")
print(f"Velocity at lower field: {v1:.3f} nm/s")
print(f"Velocity at upper field: {v2:.3f} nm/s")
print(f"Transit time at lower field: {thickness/v1:.0f} s")
print(f"Transit time at upper field: {thickness/v2:.0f} s")
print(f"Chain test, mean shift: {mean_sites:.4f} hops")
print(f"Chain test, variance: {variance_sites:.4f} hops^2")
print(f"Cosine potential, exact velocity ratio: {ratio_smooth:.4f}")
print(f"Cosine potential, saddle formula ratio: {ratio_saddle:.4f}")
print(f"Hop length for cosine potential: {hop_smooth:.3f} nm")
print(f"Rough relative permittivity: {permittivity:.1f}")
print(f"Lorentz local-field factor: {lorentz:.3f}")
print(f"Hop length / Lorentz factor (not a physical estimate): {hop_lorentz:.3f} nm")
print(f"Hop length for a divalent ion: {hop_divalent:.3f} nm")
print(f"Hop length for random hop axes: {hop_random:.3f} nm")
print(f"Velocity gain from 1 K warming, barrier only: {warm_gain:.4f}")
print(f"Hop length if upper-field run is 1 K warmer: {hop_warm:.3f} nm")
print(f"Hop length for ratio 10% higher: {hop_ratio_high:.3f} nm")
print(f"Hop length for ratio 10% lower: {hop_ratio_low:.3f} nm")
print(f"Assumed ion sheet density: {sheet_density:.0e} cm^-2")
print(f"Largest field shift on the sheet: {10*sheet_shift:.4f} MV/cm")
print(f"Hop length with both fields so lowered: {hop_sheet:.3f} nm")
print(f"Diffusive spread / thickness, lower field: {100*spread:.1f} %")
print(f"Cu frequency in cosine well: {well_frequency:.2e} Hz")
print(f"Wigner tunnelling correction to rate: {100*wigner:.3f} %")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm")
print(f"Upper field / breakdown: {2*field_mv_cm/breakdown:.2f}")
print(f"Use temperature: {use_temperature:.0f} K")
print(f"Predicted velocity ratio at use temperature: {ratio_use:.3f}")
print(f"Slowdown at use temperature, lower field: {slowdown:.2f} times")
print("every check passed")
```

Running it gives:

```
Temperature: 400 K
Lower and upper field: 1, 2 MV/cm
Given velocity ratio: 3.0
Thermal energy kT: 0.03447 eV
Length scale 2kT/qE: 0.6894 nm
x = arccosh(r/2): 0.9624
sinh x, sinh 2x: 1.1180, 3.3541
HOP LENGTH: 0.6635 nm = 6.635 angstrom
Barrier tilt qEa/2 at lower field: 0.0332 eV
Barrier tilt qEa/2 at upper field: 0.0663 eV
sinh(x)/x, excess over ohmic law: 1.162
Forward/backward rate ratio, lower field: 6.85
Slope da/dr: 0.3083 nm per unit ratio
Relative sensitivity dln(a)/dln(r): 1.394
Hop length if back hops are dropped: 0.757 nm
Rough barrier: 1.0 eV
Rough attempt frequency: 1e+12 Hz
Rough film thickness: 100 nm
Velocity at lower field: 0.373 nm/s
Velocity at upper field: 1.119 nm/s
Transit time at lower field: 268 s
Transit time at upper field: 89 s
Chain test, mean shift: 11.1803 hops
Chain test, variance: 15.0000 hops^2
Cosine potential, exact velocity ratio: 2.9402
Cosine potential, saddle formula ratio: 2.9404
Hop length for cosine potential: 0.683 nm
Rough relative permittivity: 2.7
Lorentz local-field factor: 1.567
Hop length / Lorentz factor (not a physical estimate): 0.423 nm
Hop length for a divalent ion: 0.332 nm
Hop length for random hop axes: 0.840 nm
Velocity gain from 1 K warming, barrier only: 1.0750
Hop length if upper-field run is 1 K warmer: 0.599 nm
Hop length for ratio 10% higher: 0.749 nm
Hop length for ratio 10% lower: 0.561 nm
Assumed ion sheet density: 1e+11 cm^-2
Largest field shift on the sheet: 0.0335 MV/cm
Hop length with both fields so lowered: 0.654 nm
Diffusive spread / thickness, lower field: 9.4 %
Cu frequency in cosine well: 1.31e+12 Hz
Wigner tunnelling correction to rate: 0.103 %
Rough breakdown field: 5 MV/cm
Upper field / breakdown: 0.40
Use temperature: 378 K
Predicted velocity ratio at use temperature: 3.130
Slowdown at use temperature, lower field: 5.03 times
every check passed
```
